# Why steep repulsive anion curves give wide electron attachment peaks: a numerical check

```python
"""
Result under test: the energy distribution P(eps) for vertical electron attachment
to a repulsive anion curve, with autodetachment left out, has standard deviation
close to F*sigma, where
  F      = steepness of the anion curve at the neutral bond length (eV/nm)
  sigma  = position spread of the neutral vibrational ground state (nm)
provided F*sigma is large compared with the vibrational quantum and the anion
curve is nearly straight across the neutral position spread.
P is computed from the outgoing-wave Green function of the anion Hamiltonian and
compared with averages over the neutral state and with the reflection map.
Autodetachment is then added as an imaginary potential -i*Gamma/2.
Units inside the program: eV and nm. x is the stretch from the neutral minimum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal

mass_u = 10.0          # reduced mass, u
quantum = 0.09         # vibrational quantum, eV
vertical = 3.2         # anion energy above neutral minimum at x = 0, eV
slope = 80.0           # steepness of the anion curve at x = 0, eV/nm
hbar_fs = const.hbar / const.e * 1e15
kinetic_u = const.hbar**2 / (2 * const.atomic_mass) / const.e * 1e18
kinetic_electron = const.hbar**2 / (2 * const.m_e) / const.e * 1e18

dx = 5e-5
x = np.arange(-0.05, 0.12 + dx / 2, dx)


def neutral(mass):
    """Spread, force constant, ground state and potential of the oscillator."""
    sigma = np.sqrt(kinetic_u / mass / quantum)
    force_constant = quantum / (2 * sigma**2)
    chi = np.exp(-x**2 / (4 * sigma**2)) / (2 * np.pi * sigma**2) ** 0.25
    return sigma, force_constant, chi, 0.5 * force_constant * x**2


def anion(steepness):
    return vertical * np.exp(-steepness / vertical * x)


def outgoing(eps, zero_point, potential, source, mass, gamma=0.0):
    """Capture density and outgoing flux for each electron energy."""
    hop = kinetic_u / mass / dx**2
    bands = np.full((3, x.size), hop, dtype=complex)
    density, flux = np.empty(eps.size), np.empty(eps.size)
    for i, energy in enumerate(eps + zero_point):
        cosine = 1 - (energy - potential[-1]) / (2 * hop)
        phase = cosine + 1j * np.sqrt(complex(1 - cosine**2))
        bands[1] = energy - 2 * hop - potential + 0.5j * gamma
        bands[1, -1] += hop * phase
        xi = solve_banded((1, 1), bands, source.astype(complex))
        density[i] = -np.imag(np.sum(source * xi)) * dx / np.pi
        flux[i] = 2 * hop * phase.imag * abs(xi[-1]) ** 2 * dx
    return density, flux


def moments(eps, density):
    step = eps[1] - eps[0]
    norm = density.sum() * step
    mean = (eps * density).sum() * step / norm
    var = ((eps - mean) ** 2 * density).sum() * step / norm
    third = ((eps - mean) ** 3 * density).sum() * step / norm
    return norm, mean, np.sqrt(var), third


def peak_and_fwhm(eps, curve):
    fine = np.linspace(eps[0], eps[-1], 40001)
    values = CubicSpline(eps, curve)(fine)
    above = fine[values > 0.5 * values.max()]
    return fine[values.argmax()], above[-1] - above[0]


def averages(chi, difference, mass):
    """Mean, deviation, third moment without and with the kinetic term."""
    weight = chi**2 * dx
    mean = np.sum(weight * difference)
    centred = difference - mean
    third = np.sum(weight * centred**3)
    kinetic = kinetic_u / mass * np.sum(weight * np.gradient(difference, dx)**2)
    return mean, np.sqrt(np.sum(weight * centred**2)), third, third + kinetic


def run_case(steepness, mass):
    sigma, _, chi, v0 = neutral(mass)
    potential = anion(steepness)
    expected = averages(chi, potential - v0, mass)
    low = max(0.1, expected[0] - 7 * expected[1])
    high = min(expected[0] + 11 * expected[1], potential[0] - quantum)
    eps = np.linspace(low, high, 401)
    density, _ = outgoing(eps, quantum / 2, potential, chi, mass)
    found = moments(eps, density)
    assert abs(found[0] - 1) < 2e-3
    assert abs(found[1] - expected[0]) < 2e-3
    assert abs(found[2] / expected[1] - 1) < 5e-3
    return eps, density, found, expected


sigma, force_constant, chi, v0 = neutral(mass_u)
potential = anion(slope)
product = slope * sigma
print(f"reduced mass {mass_u:.1f} u; vibrational quantum {quantum:.3f} eV")
print(f"vertical energy {vertical:.2f} eV; slope F {slope:.1f} eV/nm")
print(f"anion decay constant beta {slope / vertical:.2f} 1/nm")
print(f"force constant {force_constant:.1f} eV/nm^2")
print(f"position spread sigma {sigma:.6f} nm")
print(f"F*sigma {product:.4f} eV; quantum/(F*sigma) {quantum / product:.4f}")
print(f"Gaussian FWHM from F*sigma {np.sqrt(8 * np.log(2)) * product:.4f} eV")

# Slope scan at fixed neutral spread, with the reflection map where single valued
deviation = {}
for steepness in (8.0, 40.0, 80.0, 160.0):
    eps, density, found, expected = run_case(steepness, mass_u)
    straight = np.sqrt((steepness * sigma) ** 2 + quantum**2 / 8)
    ratio = found[2] / (steepness * sigma)
    print(f"slope {steepness:.0f} eV/nm: F*sigma {steepness * sigma:.4f} eV, "
          f"computed deviation {found[2]:.4f} eV, ratio {ratio:.3f}")
    if steepness == 8.0:
        assert ratio > 1.2 and abs(found[2] / straight - 1) < 0.03
        print(f"  straight-curve formula at this slope {straight:.4f} eV")
        continue
    assert abs(ratio - 1) < 0.05
    assert abs(found[3] - expected[3]) < 0.02 * found[2] ** 3
    inside = np.abs(x) < 4 * sigma
    gap = (anion(steepness) - v0)[inside]
    mapped = chi[inside] ** 2 / np.abs(np.gradient(gap, dx))
    reflected = np.interp(eps, gap[::-1], mapped[::-1], left=0, right=0)
    deviation[steepness] = np.max(np.abs(reflected - density)) / density.max()
    print(f"  largest reflection-map error {100 * deviation[steepness]:.2f} "
          "% of peak height")
    if steepness == slope:
        base = (eps, density, found, expected, straight, reflected)
assert deviation[40.0] > deviation[80.0] > deviation[160.0]
assert deviation[80.0] < 0.10

eps, density, found, expected, straight, reflected = base
peak, fwhm = peak_and_fwhm(eps, density)
assert abs(fwhm / (np.sqrt(8 * np.log(2)) * product) - 1) < 0.05
print(f"example: mean {found[1]:.4f} eV, average of gap {expected[0]:.4f} eV")
print(f"example: deviation {found[2]:.4f} eV, from gap {expected[1]:.4f} eV")
print(f"example: straight-curve deviation {straight:.4f} eV")
print(f"example: peak {peak:.3f} eV, FWHM {fwhm:.3f} eV")
print(f"third moment/deviation^3: computed {found[3] / found[2]**3:.4f}")
print(f"  gap average alone {expected[2] / found[2]**3:.4f}, "
      f"with kinetic term {expected[3] / found[2]**3:.4f}")

# Common variant of the map: anion potential energy equals total energy
beta = slope / vertical
total = eps + quantum / 2
x_turn = -np.log(total / vertical) / beta
variant = (np.exp(-x_turn**2 / (2 * sigma**2)) / np.sqrt(2 * np.pi) / sigma
           / (beta * total))
variant_mean = moments(eps, variant)[1]
assert abs(found[1] - variant_mean - quantum / 4) < 2e-3
variant_error = np.max(np.abs(variant - density)) / density.max()
print(f"common map: mean {variant_mean:.4f} eV, too low by "
      f"{found[1] - variant_mean:.4f} eV")
print(f"common map: largest error {100 * variant_error:.2f} % of peak height")

# Short-time picture
time = hbar_fs / product
overlap = abs(np.sum(density * np.exp(-1j * eps * time / hbar_fs))
              * (eps[1] - eps[0]))
assert abs(overlap - np.exp(-0.5)) < 0.03
acceleration = slope * const.e * 1e9 / (mass_u * const.atomic_mass)
moved = 0.5 * acceleration * (time * 1e-15) ** 2 * 1e9
assert abs(moved / (sigma * quantum / product) - 1) < 1e-6
print(f"time hbar/(F*sigma) {time:.3f} fs; overlap then {overlap:.4f}")
print(f"vibrational period {2 * np.pi * hbar_fs / quantum:.1f} fs")
print(f"bond movement in that time {moved:.6f} nm")

# Spread control: four times the mass at the same quantum halves sigma
heavy = run_case(slope, 4 * mass_u)[2]
assert abs(heavy[2] / found[2] - 0.5) < 0.015
print(f"mass {4 * mass_u:.0f} u, same slope: sigma "
      f"{neutral(4 * mass_u)[0]:.6f} nm, deviation {heavy[2]:.4f} eV")

# Thermal spread from an explicit sum over levels
temperature = 300.0
kt = const.k * temperature / const.e
level = np.arange(200)
boltzmann = np.exp(-level * quantum / kt)
thermal = np.sqrt(np.sum((2 * level + 1) * boltzmann) / boltzmann.sum())
assert abs(thermal - np.sqrt(1 / np.tanh(quantum / (2 * kt)))) < 1e-10
print(f"spread at {temperature:.0f} K / ground-state spread {thermal:.4f}")

# Anharmonic neutral with the same force constant
depth = 3.6
morse_a = np.sqrt(force_constant / (2 * depth))
morse = depth * (1 - np.exp(-morse_a * x)) ** 2
hop = kinetic_u / mass_u / dx**2
level0, vector = eigh_tridiagonal(2 * hop + morse, np.full(x.size - 1, -hop),
                                  select="i", select_range=(0, 0))
assert abs(level0[0] - quantum / 2 + quantum**2 / (16 * depth)) < 1e-5
chi_morse = vector[:, 0] / np.sqrt(dx)
density_morse, _ = outgoing(eps, level0[0], potential, chi_morse, mass_u)
found_morse = moments(eps, density_morse)
print(f"Morse neutral, depth {depth:.1f} eV: mean {found_morse[1]:.4f} eV, "
      f"deviation {found_morse[2]:.4f} eV")

# Ion yield with autodetachment; width follows the p-wave power of the gap
gap_positive = np.clip(potential - v0, 0, None)
crossing = x[np.argmax(potential < v0)]
print(f"first grid point past the curve crossing: stretch {crossing:.4f} nm")
yield_eps = np.linspace(0.8, 5.8, 251)
check_eps = np.array([2.9, 3.2, 3.5])
peaks = []
for width in (0.001, 0.1, 0.3, 1.0):
    gamma = width * (gap_positive / vertical) ** 1.5
    source = np.sqrt(gamma / (2 * np.pi)) * chi
    _, flux = outgoing(yield_eps, quantum / 2, potential, source, mass_u, gamma)
    section = 2 * np.pi**2 * kinetic_electron / yield_eps * flux * 1e-14
    top, full = peak_and_fwhm(yield_eps, section)
    peaks.append(top)
    _, lossy = outgoing(check_eps, quantum / 2, potential, source, mass_u, gamma)
    _, free = outgoing(check_eps, quantum / 2, potential, source, mass_u)
    survival = lossy / free
    print(f"Gamma {width:.3f} eV: yield peak {top:.3f} eV, FWHM {full:.3f} eV, "
          f"section {section.max():.2e} cm2")
    print(f"  survival at {check_eps[1]:.1f} eV: {survival[1]:.3e}")
    if width == 0.1:
        for energy, quantum_survival in zip(check_eps + quantum / 2, survival):
            start = -np.log(energy / vertical) / beta

            def loss(u):
                place = start + u * u
                v_here = vertical * np.exp(-beta * place)
                release = max(v_here - 0.5 * force_constant * place**2, 0.0)
                speed = 2 * np.sqrt(kinetic_u / mass_u * (energy - v_here))
                return width * (release / vertical) ** 1.5 * 2 * u / speed

            exponent = quad(loss, 1e-6, np.sqrt(crossing - start))[0]
            assert abs(np.log(quantum_survival) + exponent) < 0.08
            if abs(energy - quantum / 2 - check_eps[1]) < 1e-9:
                print(f"  classical survival there: {np.exp(-exponent):.3e}")
assert peaks[0] > peaks[1] > peaks[2] > peaks[3]

# Fast polarization of a film around the anion, Born estimate
radius, fast_permittivity = 0.3, 2.5
born = (const.e / (8 * np.pi * const.epsilon_0 * radius * 1e-9)
        * (1 - 1 / fast_permittivity))
print(f"Born shift, radius {radius:.1f} nm, permittivity "
      f"{fast_permittivity:.1f}: {born:.2f} eV downward")
print("done: every assertion held")
```

Printed output:

```
reduced mass 10.0 u; vibrational quantum 0.090 eV
vertical energy 3.20 eV; slope F 80.0 eV/nm
anion decay constant beta 25.00 1/nm
force constant 1937.7 eV/nm^2
position spread sigma 0.004819 nm
F*sigma 0.3855 eV; quantum/(F*sigma) 0.2334
Gaussian FWHM from F*sigma 0.9078 eV
slope 8 eV/nm: F*sigma 0.0386 eV, computed deviation 0.0497 eV, ratio 1.289
  straight-curve formula at this slope 0.0500 eV
slope 40 eV/nm: F*sigma 0.1928 eV, computed deviation 0.1945 eV, ratio 1.009
  largest reflection-map error 12.77 % of peak height
slope 80 eV/nm: F*sigma 0.3855 eV, computed deviation 0.3883 eV, ratio 1.007
  largest reflection-map error 5.63 % of peak height
slope 160 eV/nm: F*sigma 0.7710 eV, computed deviation 0.8007 eV, ratio 1.038
  largest reflection-map error 3.55 % of peak height
example: mean 3.2008 eV, average of gap 3.2008 eV
example: deviation 0.3883 eV, from gap 0.3883 eV
example: straight-curve deviation 0.3868 eV
example: peak 3.155 eV, FWHM 0.903 eV
third moment/deviation^3: computed 0.2458
  gap average alone 0.0140, with kinetic term 0.2458
common map: mean 3.1783 eV, too low by 0.0225 eV
common map: largest error 6.74 % of peak height
time hbar/(F*sigma) 1.707 fs; overlap then 0.6052
vibrational period 46.0 fs
bond movement in that time 0.001125 nm
mass 40 u, same slope: sigma 0.002410 nm, deviation 0.1945 eV
spread at 300 K / ground-state spread 1.0313
Morse neutral, depth 3.6 eV: mean 3.1550 eV, deviation 0.3846 eV
first grid point past the curve crossing: stretch 0.0365 nm
Gamma 0.001 eV: yield peak 3.175 eV, FWHM 0.906 eV, section 2.40e-18 cm2
  survival at 3.2 eV: 9.905e-01
Gamma 0.100 eV: yield peak 3.112 eV, FWHM 0.895 eV, section 9.66e-17 cm2
  survival at 3.2 eV: 3.887e-01
  classical survival there: 3.854e-01
Gamma 0.300 eV: yield peak 2.990 eV, FWHM 0.875 eV, section 5.25e-17 cm2
  survival at 3.2 eV: 6.205e-02
Gamma 1.000 eV: yield peak 2.655 eV, FWHM 0.825 eV, section 1.41e-18 cm2
  survival at 3.2 eV: 1.990e-04
Born shift, radius 0.3 nm, permittivity 2.5: 1.44 eV downward
done: every assertion held
```
